## Appendix. Response of the life of a pressure-cycled diaphragm to changes of load and design

### A.1 Model and question

A borosilicate glass diaphragm is modelled as a clamped circular plate of radius $b$ and thickness $h$, linearly elastic, in small deflection and free of residual stress. By Kirchhoff plate theory, a pressure difference $p$ produces at the rim, on the loaded face, the radial tensile stress

$$\sigma=\frac{3pb^2}{4h^2}. \tag{A1}$$

A surface crack of depth $a\ll h$ lies there, normal to this stress and loaded by it alone. Its stress intensity factor is $K=Y\sigma\sqrt a$ with constant $Y$. For all $K$ below the toughness $K_c$ the crack grows at the velocity $v=AK^n$, where $A$ and $n>2$ are constants of the glass and its environment. The diaphragm breaks when $K$ reaches $K_c$.

Cycling is taken to cause no damage beyond this law, and the stress follows the pressure quasi-statically. The load is a sinusoid of frequency $f$ that starts at a peak:

$$\frac{\sigma(t)}{\sigma_{\max}}=1-(1-R)\sin^2\frac{\theta}{2},\qquad \theta=2\pi ft,\qquad R=\frac{p_{\min}}{p_{\max}},\quad 0\le R<1. \tag{A2}$$

**Question.** In which direction, and by what factor, does the time to fracture move when one condition is changed: the frequency, the trough pressure, the peak pressure, the thickness, the exponent, the waveform, or the presence of cycling?

### A.2 Static and cyclic life

Let $a_i$ be the initial depth and $S=K_c/(Y\sqrt{a_i})$ the strength without slow growth, with $\sigma_{\max}<S$. With $v_c=AK_c^n$, the initial velocity at peak stress is $v_i=v_c(\sigma_{\max}/S)^n$. The growth law separates into

$$\left(\frac{a_i}{a}\right)^{n/2}da=v_i\left(\frac{\sigma(t)}{\sigma_{\max}}\right)^n dt. \tag{A3}$$

Under a constant stress $\sigma_{\max}$, fracture occurs at the depth $a_c=a_i(S/\sigma_{\max})^2$. Integration from $a_i$ to $a_c$ gives the static life

$$t_{\rm st}=\frac{2a_i}{(n-2)\,v_i}\left[1-\left(\frac{\sigma_{\max}}{S}\right)^{n-2}\right]. \tag{A4}$$

Under cycling, each period adds as much to the integral of (A3) as a time $g/f$ spent at the peak, where

$$g=\frac1\pi\int_0^\pi\left[1-(1-R)\sin^2\frac\theta2\right]^n d\theta. \tag{A5}$$

The diaphragm cannot break before the crack reaches $a_c$, and once the crack is there it breaks by the next peak at the latest. The moment of fracture and the time $t_{\rm st}/g$ therefore fall in the same cycle. To within one period,

$$t_{\rm cyc}=t_{\rm st}/g. \tag{A6}$$

To find $g$ at large exponent, put $x=n(1-R)$ and substitute $y=x\sin^2(\theta/2)$:

$$g=\frac{1}{\pi\sqrt x}\int_0^x\frac{(1-y/n)^n}{\sqrt{y\,(1-y/x)}}\,dy.$$

For $x\gg1$, and hence $n\gg1$, the weight lies at $y$ of order one. There the integrand expands as $y^{-1/2}e^{-y}[1+y/(2x)-y^2/(2n)+\dots]$, and the upper limit may be sent to infinity. The gamma integrals give $g\simeq(\pi x)^{-1/2}[1+1/(4x)-3/(8n)]$, so that

$$\frac{t_{\rm cyc}}{t_{\rm st}}=\sqrt{\pi n(1-R)}\left[1+\frac{1-3R}{8x}+O(x^{-2})\right]. \tag{A7}$$

The leading factor expresses that the crack advances in a window around each peak, whose width in phase is proportional to $x^{-1/2}$. For $x\gg1$, $ft_{\rm cyc}\gg1$ and $(\sigma_{\max}/S)^{n-2}\ll1$, the brackets in (A4) and (A7) can be replaced by one:

$$t_{\rm cyc}\simeq\frac{2a_i}{(n-2)\,v_c}\left(\frac{S}{\sigma_{\max}}\right)^n\sqrt{\pi n(1-R)}. \tag{A8}$$

### A.3 Reference state

The diaphragm has a radius of 5 mm and a thickness of 0.5 mm. It is cycled between 0.4 MPa and 2 MPa at 1 Hz. The crack parameters are assumed: $n$ = 20, $a_i$ = 1 µm, $S$ = 375 MPa and $v_c$ = 1 mm/s. All lives below are therefore those of the model, not measured properties of a borosilicate glass.

These inputs give $\sigma_{\max}$ = 150 MPa, $R$ = 0.20 and $x$ = 16. The bracket in (A4) differs from one by 6.9 × 10⁻⁸, and the static life is 1.01 × 10⁴ s. Quadrature of (A5) gives $1/g$ = 7.11, against 7.09 from $\sqrt{\pi x}$. The reference cyclic life is $t_0$ = 7.19 × 10⁴ s.

### A.4 Predictions by reasoning

Each change starts from the reference state. A prime marks a changed value, and $\rho$ is the new life divided by $t_0$.

**1. The frequency rises to 10 Hz.** The peaks come more often, but each window is shorter in the same proportion. Since $g$ contains no frequency, $\rho=1$. The number of cycles to fracture grows by the factor $f'/f$, from 7.19 × 10⁴ to 7.19 × 10⁵.

**2. The trough rises to 1.6 MPa at fixed peak.** The static life is unchanged, while the stress stays near its peak for longer, so the life falls. With $R'$ = 0.80,

$$\rho\simeq\sqrt{\frac{1-R'}{1-R}},$$

which is 0.500.

**3. The peak rises to 2.2 MPa at fixed trough.** With $\lambda=p'_{\max}/p_{\max}$, the velocity at the peak grows as $\lambda^n$, while the lower stress ratio $R/\lambda$ narrows the window:

$$\rho\simeq\lambda^{-n}\sqrt{\frac{1-R/\lambda}{1-R}}.$$

The two factors are 0.149 and 1.01. The first dominates, and the life falls to 0.150 of its reference value.

**4. The thickness rises to 0.525 mm.** By (A1) all stresses scale as $h^{-2}$, so $R$ and $g$ are unchanged. Static and cyclic lives lengthen by the same factor, $\rho\simeq(h'/h)^{2n}$, which is 7.04.

**5. The exponent rises to an assumed 30.** Here $S$ is kept fixed and $A$ is adjusted to keep $v_i$ unchanged. The window narrows, which raises $t_{\rm cyc}/t_{\rm st}$ as $\sqrt n$. The crack also accelerates more sharply as it deepens, which lowers $t_{\rm st}$ as $1/(n-2)$. Hence

$$\rho\simeq\sqrt{\frac{n'}{n}}\;\frac{n-2}{n'-2}.$$

Because $\sqrt n/(n-2)$ decreases for $n>2$, the life falls. The factor is 0.787.

**6. The wave becomes triangular between the same pressures.** The stress now leaves its peak linearly in phase, so the window scales as $1/x$ and the life lengthens at large $x$. The argument for (A6) still holds, with

$$g_\triangle=\int_0^1[1-(1-R)u]^n\,du=\frac{1-R^{n+1}}{(n+1)(1-R)}\simeq\frac1x. \tag{A9}$$

Thus $\rho\simeq\sqrt{x/\pi}$, which is 2.26.

**7. The cycling stops and the mean pressure is held.** The stress becomes $\sigma_{\max}(1+R)/2$. Since $\sigma^n$ is convex, its cycle average exceeds the $n$th power of the mean stress, so holding the mean lengthens the life. Dividing the static life at the mean stress by (A8) gives

$$\rho\simeq\left(\frac{2}{1+R}\right)^n\frac{1}{\sqrt{\pi x}},$$

which is 3860.

### A.5 Calculation

The calculated lives use (A4) with its bracket and (A6), with $g$ from quadrature of (A5). Change 6 uses the closed form in (A9), and change 7 uses (A4) at the mean stress.

| Change | Predicted $\rho$ | Calculated $\rho$ | Life (s) |
|---|---|---|---|
| 1. Higher frequency | 1 | 1 | 7.19 × 10⁴ |
| 2. Higher trough | 0.500 | 0.468 | 3.36 × 10⁴ |
| 3. Higher peak | 0.150 | 0.150 | 1.08 × 10⁴ |
| 4. Thicker plate | 7.04 | 7.04 | 5.06 × 10⁵ |
| 5. Larger exponent | 0.787 | 0.787 | 5.65 × 10⁴ |
| 6. Triangular wave | 2.26 | 2.36 | 1.70 × 10⁵ |
| 7. Mean pressure held | 3860 | 3850 | 2.76 × 10⁸ |

The shortest life, that of change 3, spans 1.08 × 10⁴ cycles, and the deepest critical crack, that of change 7, has $a_c/h$ = 0.035. These values are consistent with the premises $ft_{\rm cyc}\gg1$ and $a\ll h$.

Every predicted direction is confirmed, and for changes 1, 3, 4, 5 and 7 the predicted factor lies within one percent of the calculated one. For change 6 the prediction is low by 4.5 %, mainly because $n+1$ was replaced by $n$ in (A9). For change 2 it is high by 6.9 %, because the higher trough reduces $x$ to 4.0. Keeping the $1/x$ term of (A7) in both lives moves that prediction to 0.477, closer to the calculated 0.468.